# Adjoint Sensitivities of Terminal Current and Their Validation by Complex Step: test program

```python
"""
Result under test: for a discretised device R(u,p)=0 with current J(u,p),
    A^T lam = dJ/du,   dJ/dp = partial J/partial p - lam^T partial R/partial p
gives all parameter derivatives from one transposed solve. They are compared
with complex steps whose nonlinear residual is converged in complex arithmetic.
u = (psi, eta): electrostatic potential and log electron density at the nodes.
p = mobility, saturation velocity, permittivity, contact doping, buffer doping,
    band density of states, deep and shallow trap depths, bias, and the
    densities of both traps at every buffer node.
Internal units are atomic units; printed numbers use eV, angstrom and hbar.
J is the electron flux to the right, equal to current into the right terminal.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import lu_factor, lu_solve

HA = sc.physical_constants["Hartree energy in eV"][0]
BO = sc.physical_constants["Bohr radius"][0] * 1e10
TEMPERATURE = 300.0
KT = sc.k * TEMPERATURE / sc.e / HA
LENGTH = 6000.0 / BO
FOURPI = 4 * np.pi
MU, VS, EPS, NPLUS, NBUF, NC, EDEEP, ESHAL, BIAS = range(9)
NGLOBAL = 9
NAMES = ["low-field mobility", "saturation velocity", "permittivity",
         "contact doping", "buffer doping", "band density of states",
         "deep trap depth", "shallow trap depth", "bias"]


def bernoulli(x):
    small = np.abs(x.real) < 0.01
    safe = np.where(small, 1.0, x)
    series = 1 - x / 2 + x**2 / 12 - x**4 / 720
    return np.where(small, series, safe / np.expm1(safe))


def bernoulli_slope(x):
    small = np.abs(x.real) < 0.01
    safe = np.where(small, 1.0, x)
    series = -0.5 + x / 6 - x**3 / 180
    full = bernoulli(safe) * (1 - bernoulli(-safe)) / safe
    return np.where(small, series, full)


def occupancy(n, p):
    depth = p[[EDEEP, ESHAL]]
    n1 = p[NC] * np.exp(-depth / KT)
    return n[None, :] / (n[None, :] + n1[:, None])


def edge_flux(psi, eta, p, h, mobility_slope=True):
    """Flux, its derivatives (psi right, eta left, eta right), and 1+s^2."""
    n = np.exp(eta)
    dpsi = np.diff(psi)
    delta = dpsi / KT
    s = p[MU] * dpsi / h / p[VS]
    q = 1 + s**2
    mu = p[MU] / np.sqrt(q)
    left = n[:-1] * bernoulli(-delta)
    right = n[1:] * bernoulli(delta)
    flux = mu * KT / h * (left - right)
    slope = -mu / h * (n[:-1] * bernoulli_slope(-delta)
                       + n[1:] * bernoulli_slope(delta))
    if mobility_slope:
        slope = slope - flux * s * p[MU] / (p[VS] * q * h)
    return flux, slope, mu * KT / h * left, -mu * KT / h * right, q


class LinearSolver:
    """LU factors after row and column scaling; also solves the transpose."""

    def __init__(self, matrix):
        m = matrix.shape[0] // 2
        self.col = np.r_[np.full(m, KT), np.ones(m)]
        scaled = matrix * self.col
        self.row = 1 / np.max(np.abs(scaled), axis=1)
        self.lu = lu_factor(scaled * self.row[:, None])

    def solve(self, b):
        return (self.col * lu_solve(self.lu, (self.row * b.T).T).T).T

    def solve_transpose(self, b):
        return self.row * lu_solve(self.lu, self.col * b, trans=1)


class Device:
    def __init__(self, cells):
        self.m = cells + 1
        self.h = LENGTH / cells
        a, b = cells // 6, 5 * (cells // 6)
        self.w = np.zeros(self.m)        # buffer fraction of each cell
        self.w[a:b + 1] = 1.0
        self.w[[a, b]] = 0.5
        self.inside = np.arange(a, b + 1)
        glob = [1000 / BO**2, 1 / (HA * BO), 9.0, 1e-7 * BO**3,
                1e-9 * BO**3, 2e-6 * BO**3, 0.6 / HA, 0.3 / HA, 0.5 / HA]
        wi = self.w[self.inside]
        self.p = np.r_[glob, 1e-8 * BO**3 * wi, 5e-9 * BO**3 * wi]

    def traps(self, p):
        t = np.zeros((2, self.m), dtype=p.dtype)
        t[:, self.inside] = p[NGLOBAL:].reshape(2, -1)
        return t

    def residual(self, u, p):
        m, h = self.m, self.h
        psi, eta = u[:m], u[m:]
        n = np.exp(eta)
        doping = p[NPLUS] * (1 - self.w) + p[NBUF] * self.w
        rho = doping - n - np.sum(self.traps(p) * occupancy(n, p), axis=0)
        r = np.zeros(2 * m, dtype=np.result_type(u, p))
        r[1:m - 1] = p[EPS] * np.diff(psi, 2) / h + FOURPI * h * rho[1:-1]
        r[m + 1:-1] = np.diff(edge_flux(psi, eta, p, h)[0])
        r[0], r[m - 1] = psi[0], psi[-1] - p[BIAS]
        r[m] = eta[0] - np.log(p[NPLUS])
        r[-1] = eta[-1] - np.log(p[NPLUS])
        return r

    def jacobian(self, u, p, mobility_slope=True):
        m, h = self.m, self.h
        n = np.exp(u[m:])
        f = occupancy(n, p)
        _, a, bl, br, _ = edge_flux(u[:m], u[m:], p, h, mobility_slope)
        mat = np.zeros((2 * m, 2 * m), dtype=np.result_type(u, p))
        i = np.arange(1, m - 1)
        mat[i, i - 1] = mat[i, i + 1] = p[EPS] / h
        mat[i, i] = -2 * p[EPS] / h
        screening = n + np.sum(self.traps(p) * f * (1 - f), axis=0)
        mat[i, m + i] = -FOURPI * h * screening[i]
        mat[m + i, i + 1] = a[i]
        mat[m + i, i] = -a[i] - a[i - 1]
        mat[m + i, i - 1] = a[i - 1]
        mat[m + i, m + i + 1] = br[i]
        mat[m + i, m + i] = bl[i] - br[i - 1]
        mat[m + i, m + i - 1] = -bl[i - 1]
        for k in (0, m - 1, m, 2 * m - 1):
            mat[k, k] = 1
        return mat

    def newton(self, u, p, polish=2):
        done = 0
        for _ in range(100):
            lin = LinearSolver(self.jacobian(u, p))
            d = -lin.solve(self.residual(u, p))
            size = np.max(np.abs(d.real) / lin.col)
            u = u + d * min(1.0, 2 / (size + 1e-300))
            if size < 1e-7:
                done += 1
                if done > polish:
                    return u
        raise RuntimeError("Newton iteration did not converge")

    def ramp(self):
        p = self.p.copy()
        u = np.r_[np.zeros(self.m), np.full(self.m, np.log(p[NPLUS]))]
        for bias in np.linspace(0, self.p[BIAS], 21):
            p[BIAS] = bias
            u = self.newton(u, p, polish=0)
        return self.newton(u, self.p)

    def current(self, u, p, edge=-1):
        return edge_flux(u[:self.m], u[self.m:], p, self.h)[0][edge]

    def parameter_derivatives(self, u, p, edge):
        """Explicit derivatives of residual and current at fixed state."""
        m, h = self.m, self.h
        n = np.exp(u[m:])
        f, t = occupancy(n, p), self.traps(p)
        flux, _, _, _, q = edge_flux(u[:m], u[m:], p, h)
        rp = np.zeros((2 * m, len(p)))
        jp = np.zeros(len(p))
        dmu, dvs = flux / (p[MU] * q), flux * (q - 1) / (q * p[VS])
        rp[m + 1:-1, MU], rp[m + 1:-1, VS] = np.diff(dmu), np.diff(dvs)
        jp[MU], jp[VS] = dmu[edge], dvs[edge]
        body = slice(1, m - 1)
        rp[body, EPS] = np.diff(u[:m], 2) / h
        rp[body, NPLUS] = FOURPI * h * (1 - self.w[body])
        rp[[m, 2 * m - 1], NPLUS] = -1 / p[NPLUS]
        rp[body, NBUF] = FOURPI * h * self.w[body]
        response = FOURPI * h * t * f * (1 - f)
        rp[body, NC] = np.sum(response, axis=0)[body] / p[NC]
        rp[body, EDEEP] = -response[0, body] / KT
        rp[body, ESHAL] = -response[1, body] / KT
        rp[m - 1, BIAS] = -1
        count = len(self.inside)
        for k in range(2):
            cols = NGLOBAL + k * count + np.arange(count)
            rp[self.inside, cols] = -FOURPI * h * f[k, self.inside]
        return rp, jp

    def adjoint(self, u, p, lin, edge=None):
        m = self.m
        edge = m - 2 if edge is None else edge
        _, a, bl, br, _ = edge_flux(u[:m], u[m:], p, self.h)
        ju = np.zeros(2 * m)
        ju[edge], ju[edge + 1] = -a[edge], a[edge]
        ju[m + edge], ju[m + edge + 1] = bl[edge], br[edge]
        lam = lin.solve_transpose(ju)
        rp, jp = self.parameter_derivatives(u, p, edge)
        return jp - rp.T @ lam, lam

    def complex_step(self, u, p, k, lin, sweeps, step=1e-20):
        """Iterate the imaginary residual; the real state is converged."""
        pc, z = p.astype(complex), u.astype(complex)
        pc[k] += 1j * step * p[k]
        for _ in range(sweeps):
            z = z - 1j * lin.solve(self.residual(z, pc).imag)
        return self.current(z, pc).imag / (step * p[k])


def show(label, value, unit=""):
    print(f"{label}: {value:.6g} {unit}".rstrip())


dev = Device(120)
p, m, h = dev.p, dev.m, dev.h
u = dev.ramp()
J = dev.current(u, p)
A = dev.jacobian(u, p)
lin = LinearSolver(A)
grad, lam = dev.adjoint(u, p, lin)
logsens = p * grad / J

# Trap rate equation reaches the same occupancy for different capture rates.
density = np.array([1e-11 * BO**3])
target = occupancy(density, p)[1, 0]
n1 = p[NC] * np.exp(-p[ESHAL] / KT)
for capture in (1.0, 7.0):
    fill = 0.0
    dt = 0.01 / (capture * (density[0] + n1))
    for _ in range(4000):
        fill += dt * capture * (density[0] * (1 - fill) - n1 * fill)
    assert abs(fill - target) < 1e-10

# The edge flux must carry the left density to the right density in the ODE.
psi2 = np.array([0.0, 1.7 * KT])
eta2 = np.log(np.array([3e-11, 2e-11]) * BO**3)
flux2 = edge_flux(psi2, eta2, p, h)[0][0]
field = psi2[1] / h
mu2 = p[MU] / np.sqrt(1 + (p[MU] * field / p[VS])**2)
n0 = np.exp(eta2[0])
ode = solve_ivp(lambda x, y: (field * y - flux2 / (mu2 * n0)) / KT,
                (0, h), [1.0], rtol=1e-10, atol=1e-12)
assert abs(ode.y[0, -1] * n0 / np.exp(eta2[1]) - 1) < 1e-7

# Directional derivative of the nonlinear residual checks the Jacobian.
rng = np.random.default_rng(4)
direction = lin.col * rng.normal(size=2 * m)
numeric = dev.residual(u + 1j * 1e-20 * direction, p).imag / 1e-20
jac_error = np.max(np.abs(numeric - A @ direction)
                   / (np.abs(A) @ np.abs(direction)))
assert jac_error < 1e-11

# All derivatives against converged complex steps.
cs = np.array([dev.complex_step(u, p, k, lin, 3) for k in range(len(p))])
cslog = p * cs / J
error = np.abs(logsens - cslog)
global_error = np.max(error[:NGLOBAL]) / np.max(np.abs(cslog[:NGLOBAL]))
node_error = np.max(error[NGLOBAL:]) / np.max(np.abs(cslog[NGLOBAL:]))
assert max(global_error, node_error) < 1e-6

# Scaling laws that do not use the adjoint derivation.
velocity_sum = logsens[MU] + logsens[VS]
density_sum = np.sum(logsens[[EPS, NPLUS, NBUF, NC]]) \
    + np.sum(logsens[NGLOBAL:])
assert abs(velocity_sum - 1) < 1e-6 and abs(density_sum - 1) < 1e-6

# Moving the current-reading edge changes multipliers but not the gradient.
mid = m // 2
grad_mid, lam_mid = dev.adjoint(u, p, lin, mid)
jump = np.zeros(2 * m)
jump[m + mid + 1:2 * m - 1] = 1
edge_error = np.max(np.abs(p * (grad_mid - grad) / J))
assert edge_error < 1e-6
interior = np.arange(m + 1, 2 * m - 1)
assert np.max(np.abs((lam - lam_mid - jump)[interior])) < 1e-6
all_flux = edge_flux(u[:m], u[m:], p, h)[0]
assert np.max(np.abs(all_flux / J - 1)) < 1e-8

# Re-solved central differences and finite complex steps.


def shifted_current(k, relative):
    changed = p.astype(complex if np.iscomplexobj(relative) else float)
    changed[k] = changed[k] * (1 + relative)
    start = u.astype(changed.dtype)
    return dev.current(dev.newton(start, changed), changed)


fd_steps = [1e-2, 1e-4, 1e-6, 1e-8, 1e-10]
fd_errors = []
for step in fd_steps:
    diff = shifted_current(ESHAL, step) - shifted_current(ESHAL, -step)
    fd_errors.append(abs(diff / (2 * step * J) / cslog[ESHAL] - 1))
assert min(fd_errors) < 1e-5 and fd_errors[-1] > min(fd_errors)
cs_errors = [abs(shifted_current(ESHAL, 1j * s).imag / (s * J)
                 / cslog[ESHAL] - 1) for s in (1e-2, 1e-3)]
assert 90 < cs_errors[0] / cs_errors[1] < 110
dv = 1e-4
conductance = (shifted_current(BIAS, dv) - shifted_current(BIAS, -dv)) \
    / (2 * dv * J)
assert abs(conductance / logsens[BIAS] - 1) < 1e-5

# A Jacobian without the mobility slope: false agreement, then exposure.
A_bad = dev.jacobian(u, p, mobility_slope=False)
bad = LinearSolver(A_bad)
grad_bad, _ = dev.adjoint(u, p, bad)
bad_log = p * grad_bad / J
worst = int(np.argmax(np.abs(bad_log - logsens)[:NGLOBAL]))
one = p[worst] * dev.complex_step(u, p, worst, bad, 1) / J
many = p[worst] * dev.complex_step(u, p, worst, bad, 200) / J
radius = np.max(np.abs(np.linalg.eigvals(np.eye(2 * m) - bad.solve(A))))
assert radius < 1
assert abs(one - bad_log[worst]) < 1e-6 * max(1, abs(one))
assert abs(many - logsens[worst]) < 1e-6 * max(1, abs(many))
assert abs(one - many) > 1e-4
bad_mid = p * dev.adjoint(u, p, bad, mid)[0] / J
bad_edge_gap = np.max(np.abs(bad_mid - bad_log)[:NGLOBAL])
assert bad_edge_gap > 1e-4

# Finite uniform changes of the deep trap density.
count = len(dev.inside)
deep = slice(NGLOBAL, NGLOBAL + count)
shallow = slice(NGLOBAL + count, None)
deep_total = np.sum(logsens[deep])
changes = []
for fraction in (0.01, 0.02):
    changed = p.copy()
    changed[deep] *= 1 + fraction
    state = dev.newton(u, changed)
    changes.append(np.log(dev.current(state, changed) / J))
remainders = [changes[0] - 0.01 * deep_total,
              changes[1] - 0.02 * deep_total]
assert 3 < remainders[1] / remainders[0] < 5

# Current and density kernel converge when the mesh is refined.


def deep_kernel(device, gradient, value):
    full = np.zeros(device.m)
    c = len(device.inside)
    full[device.inside] = gradient[NGLOBAL:NGLOBAL + c] / value / device.h
    return full


kernel = deep_kernel(dev, grad, J)
mesh_currents, mesh_kernels = [], []
for cells in (60, 120, 240):
    if cells == 120:
        value, ker = J, kernel
    else:
        other = Device(cells)
        uo = other.ramp()
        value = other.current(uo, other.p)
        lo = LinearSolver(other.jacobian(uo, other.p))
        ker = deep_kernel(other, other.adjoint(uo, other.p, lo)[0], value)
    mesh_currents.append(value)
    mesh_kernels.append(ker[::cells // 60][11:50])
current_gaps = np.abs(np.diff(mesh_currents)) / mesh_currents[-1]
kernel_gaps = [np.linalg.norm(mesh_kernels[k + 1] - mesh_kernels[k])
               / np.linalg.norm(mesh_kernels[-1]) for k in range(2)]
assert current_gaps[1] < 0.5 * current_gaps[0]
assert kernel_gaps[1] < 0.5 * kernel_gaps[0]

show("temperature", TEMPERATURE, "K")
show("thermal energy", KT * HA, "eV")
show("device length", LENGTH * BO, "angstrom")
show("mesh spacing", h * BO, "angstrom")
print("buffer from", round(dev.inside[0] * h * BO), "to",
      round(dev.inside[-1] * h * BO), "angstrom")
units = [BO**2, HA * BO, 1, BO**-3, BO**-3, BO**-3, HA, HA, HA]
labels = ["e angstrom^2/hbar", "eV angstrom/hbar", "", "angstrom^-3",
          "angstrom^-3", "angstrom^-3", "eV", "eV", "eV (e times bias)"]
for k in range(NGLOBAL):
    print(f"{NAMES[k]}: {p[k] * units[k]:.5g} {labels[k]};"
          f" dlnJ/dln = {logsens[k]:.6g}")
show("deep trap density", p[deep][count // 2] / BO**3, "angstrom^-3")
show("shallow trap density", p[shallow][count // 2] / BO**3, "angstrom^-3")
print("state unknowns:", 2 * m, " parameters:", len(p))
show("terminal current density", J * HA / BO**2, "e eV/(hbar angstrom^2)")
si = J * HA * sc.e**2 / sc.hbar / (BO * 1e-8)**2
show("terminal current density converted", si, "A/cm^2")
show("dlnJ/d(shallow depth)", grad[ESHAL] / J / HA, "eV^-1")
show("dlnJ/d(e times bias)", grad[BIAS] / J / HA, "eV^-1")
show("dlnJ/dln(all deep densities)", deep_total)
show("dlnJ/dln(all shallow densities)", np.sum(logsens[shallow]))
top = int(np.argmin(u[:m]))
peak = int(np.argmax(np.abs(kernel)))
show("barrier top position", top * h * BO, "angstrom")
show("barrier height from left contact", -u[top] * HA, "eV")
show("largest deep-kernel magnitude at", peak * h * BO, "angstrom")
ks = np.zeros(m)
ks[dev.inside] = grad[shallow] / J / h
fs = occupancy(np.exp(u[m:]), p)
print("x (angstrom), deep f, shallow f, deep K, shallow K (angstrom^2)")
for x in (1500, 2000, 3000, 4000, 4500):
    i = round(x / (h * BO))
    print(f"{x}, {fs[0, i]:.5f}, {fs[1, i]:.5f},"
          f" {kernel[i] * BO**2:.5g}, {ks[i] * BO**2:.5g}")
show("adjoint/complex gap, global, relative to largest", global_error)
show("adjoint/complex gap, nodal, relative to largest", node_error)
show("velocity scaling sum", velocity_sum)
show("density scaling sum", density_sum)
show("largest gradient change on moving edge", edge_error)
for step, err in zip(fd_steps, fd_errors):
    print(f"central difference step {step:.0e}: relative error {err:.3e}")
print(f"complex step 1e-2 and 1e-3: relative errors"
      f" {cs_errors[0]:.3e}, {cs_errors[1]:.3e}")
print("parameter most harmed by missing mobility slope:", NAMES[worst])
print(f"its dlnJ/dln: faulty adjoint {bad_log[worst]:.7g},"
      f" one update {one:.7g}, converged {many:.7g}")
show("faulty iteration spectral radius", radius)
show("faulty gradient change on moving edge", bad_edge_gap)
print(f"deep density +1%: linear dlnJ {0.01 * deep_total:.6g},"
      f" re-solved {changes[0]:.6g}")
show("remainder ratio, +2% over +1%", remainders[1] / remainders[0])
print(f"current mesh gaps, 100-50 and 50-25 angstrom:"
      f" {current_gaps[0]:.3e}, {current_gaps[1]:.3e}")
print(f"kernel mesh gaps, 100-50 and 50-25 angstrom:"
      f" {kernel_gaps[0]:.3e}, {kernel_gaps[1]:.3e}")
print("every check passed")
```

It prints:

```
temperature: 300 K
thermal energy: 0.025852 eV
device length: 6000 angstrom
mesh spacing: 50 angstrom
buffer from 1000 to 5000 angstrom
low-field mobility: 1000 e angstrom^2/hbar; dlnJ/dln = 0.990798
saturation velocity: 1 eV angstrom/hbar; dlnJ/dln = 0.00920236
permittivity: 9 ; dlnJ/dln = 9.23951
contact doping: 1e-07 angstrom^-3; dlnJ/dln = 1.40898
buffer doping: 1e-09 angstrom^-3; dlnJ/dln = 1.01629
band density of states: 2e-06 angstrom^-3; dlnJ/dln = 0.435759
deep trap depth: 0.6 eV; dlnJ/dln = -0.034559
shallow trap depth: 0.3 eV; dlnJ/dln = -5.03949
bias: 0.5 eV (e times bias); dlnJ/dln = 4.61485
deep trap density: 1e-08 angstrom^-3
shallow trap density: 5e-09 angstrom^-3
state unknowns: 242  parameters: 171
terminal current density: 1.47587e-13 e eV/(hbar angstrom^2)
terminal current density converted: 0.359247 A/cm^2
dlnJ/d(shallow depth): -16.7983 eV^-1
dlnJ/d(e times bias): 9.22969 eV^-1
dlnJ/dln(all deep densities): -10.1614
dlnJ/dln(all shallow densities): -0.939117
barrier top position: 2350 angstrom
barrier height from left contact: 0.254998 eV
largest deep-kernel magnitude at: 2600 angstrom
x (angstrom), deep f, shallow f, deep K, shallow K (angstrom^2)
1500, 1.00000, 0.83086, -1.7164e+05, -1.4261e+05
2000, 0.99998, 0.27084, -3.2082e+05, -86892
3000, 0.99983, 0.05106, -3.9561e+05, -20205
4000, 0.99965, 0.02564, -2.2126e+05, -5674.8
4500, 0.99979, 0.04249, -1.2918e+05, -5490.4
adjoint/complex gap, global, relative to largest: 3.24093e-10
adjoint/complex gap, nodal, relative to largest: 5.82755e-12
velocity scaling sum: 1
density scaling sum: 1
largest gradient change on moving edge: 2.79982e-09
central difference step 1e-02: relative error 2.712e-05
central difference step 1e-04: relative error 8.561e-08
central difference step 1e-06: relative error 9.491e-05
central difference step 1e-08: relative error 1.203e-02
central difference step 1e-10: relative error 5.731e-01
complex step 1e-2 and 1e-3: relative errors 2.704e-05, 2.708e-07
parameter most harmed by missing mobility slope: bias
its dlnJ/dln: faulty adjoint 4.619385, one update 4.619385, converged 4.614846
faulty iteration spectral radius: 0.000361581
faulty gradient change on moving edge: 0.0160063
deep density +1%: linear dlnJ -0.101614, re-solved -0.10272
remainder ratio, +2% over +1%: 4.01968
current mesh gaps, 100-50 and 50-25 angstrom: 1.939e-02, 4.755e-03
kernel mesh gaps, 100-50 and 50-25 angstrom: 2.940e-03, 7.275e-04
every check passed
```
